\section*{Orbital connections and the Pulay term}

Consider a molecule with clamped nuclei and the non-relativistic electronic Hamiltonian, in atomic units (bohr, hartree). Its orbitals are expanded in a finite set of real, linearly independent basis functions $\chi_\mu$ that depend smoothly on a nuclear coordinate $x$, measured from a reference geometry. At $x=0$ a real square matrix $C$ turns the basis into orthonormal orbitals. Holding $C$ fixed while the basis moves defines the \emph{frozen-coefficient orbitals} and their overlap matrix:
\begin{equation}
\varphi_p(x)=\sum_\mu\chi_\mu(x)\,C_{\mu p},\qquad
S_{pq}(x)=\langle\varphi_p|\varphi_q\rangle,\qquad S(0)=1 .
\end{equation}
With nuclear charges $Z_N$ at positions $\mathbf R_N$, the one- and two-electron integrals are
\begin{equation}
\begin{aligned}
h_{pq}&=\langle\varphi_p|\hat h|\varphi_q\rangle,\qquad
\hat h=-\tfrac12\nabla^2-\sum_N\frac{Z_N}{|\mathbf r-\mathbf R_N|},\\
g_{pqrs}&=\iint\frac{\varphi_p(1)\varphi_q(1)\,\varphi_r(2)\varphi_s(2)}{r_{12}}\,d^3r_1\,d^3r_2 .
\end{aligned}
\end{equation}
The indices $\mu,\nu,\kappa,\lambda$ mark the same integrals over basis functions, and $V$ is the nuclear repulsion. A superscript $x$ denotes the derivative at $x=0$ with $C$ held fixed. All states and transformation matrices are real, so the adjoint of such a matrix is its transpose.

\subsection*{Problem 1: Restoring the anticommutation rules}

Let $a^\dagger_{p\sigma}$ create an electron of spin $\sigma$ in $\varphi_p(x)$. Find its anticommutator with $a_{q\tau}$, and construct operators that obey the canonical rules at every $x$.

\emph{Predict first: the orbitals are orthonormal at $x=0$. What replaces $\delta_{pq}$ once the basis has moved?}

\paragraph{Solution.} A creation operator is linear in the orbital it creates. Expanding $\varphi_p$ and $\varphi_q$ in a fixed, complete orthonormal set therefore gives
\begin{equation}
\{a_{p\sigma},a^\dagger_{q\tau}\}=S_{pq}(x)\,\delta_{\sigma\tau},
\end{equation}
while two creators, or two annihilators, still anticommute. Introduce new orbitals and their operators,
\begin{equation}
\psi_p=\sum_q\varphi_q\,T_{qp}(x),\qquad
b^\dagger_{p\sigma}=\sum_q a^\dagger_{q\sigma}\,T_{qp}(x).
\end{equation}
Then $\{b_{p\sigma},b^\dagger_{q\tau}\}=(T^{\mathsf T}ST)_{pq}\,\delta_{\sigma\tau}$. The rules are canonical, and the new orbitals join the reference orbitals, if
\begin{equation}\label{eq:conn}
T^{\mathsf T}(x)\,S(x)\,T(x)=1,\qquad T(0)=1 .
\end{equation}
A smooth $T(x)$ with these properties is an \emph{orbital connection}. Linear independence makes $S$ positive definite, so $T=S^{-1/2}$ exists; it is the \emph{symmetric connection}. For any other solution, $U=S^{1/2}T$ satisfies $U^{\mathsf T}U=1$. Every connection thus has the form $S^{-1/2}U$, with $U(x)$ orthogonal and $U(0)=1$.

\subsection*{Problem 2: Where the geometry goes}

Take a normalised combination of occupation-number states built with the $b^\dagger_{p\sigma}$, and keep its coefficients fixed. Write its energy as a function of $x$.

\emph{Predict first: the operators change with the geometry. Do the density matrices change too?}

\paragraph{Solution.} Define
\begin{equation}
E_{pq}=\sum_\sigma b^\dagger_{p\sigma}b_{q\sigma},\qquad
e_{pqrs}=E_{pq}E_{rs}-\delta_{qr}E_{ps}.
\end{equation}
Because the $\psi_p$ are orthonormal, the Hamiltonian within their space is
\begin{equation}
\hat H=\sum_{pq}\tilde h_{pq}E_{pq}+\tfrac12\sum_{pqrs}\tilde g_{pqrs}\,e_{pqrs}+V,
\end{equation}
with the transformed integrals
\begin{equation}\label{eq:tilde}
\tilde h=T^{\mathsf T}hT,\qquad
\tilde g_{pqrs}=\sum_{p'q'r's'}T_{p'p}T_{q'q}T_{r'r}T_{s's}\,g_{p'q'r's'} .
\end{equation}
A matrix element of $E_{pq}$ or $e_{pqrs}$ between occupation-number states at one geometry is evaluated by moving annihilators to the right until they meet the vacuum. Each move uses a canonical anticommutator, which contains no $x$. The density matrices $D_{pq}=\langle E_{pq}\rangle$ and $d_{pqrs}=\langle e_{pqrs}\rangle$ are therefore independent of $x$, and
\begin{equation}\label{eq:energy}
E(x)=\sum_{pq}D_{pq}\tilde h_{pq}(x)+\tfrac12\sum_{pqrs}d_{pqrs}\tilde g_{pqrs}(x)+V(x).
\end{equation}
The connection has put all the geometry dependence of the electronic energy into the integrals.

\subsection*{Problem 3: The integrals to first order}

Find the derivatives $h^{(1)}$ and $g^{(1)}$ of $\tilde h$ and $\tilde g$ at $x=0$ for a general connection.

\emph{Predict first: does orthonormality fix the whole of $T^x$, its symmetric part, or its antisymmetric part?}

\paragraph{Solution.} Differentiating \eqref{eq:conn} at $x=0$ gives $(T^x)^{\mathsf T}+S^x+T^x=0$. This fixes the symmetric part:
\begin{equation}\label{eq:tx}
T^x=-\tfrac12S^x+A,\qquad A^{\mathsf T}=-A .
\end{equation}
The matrix $S^{-1/2}$ is symmetric at every $x$, so the symmetric connection has $A=0$; in general $A=U^x$. The product rule applied to \eqref{eq:tilde} gives $h^{(1)}=h^x+(T^x)^{\mathsf T}h+hT^x$, or
\begin{equation}\label{eq:h1}
h^{(1)}=h^x-\tfrac12\{S^x,h\}+[h,A].
\end{equation}
For the symmetric connection this is $h^{(1)}=h^x-\frac12\{S^x,h\}$. In the two-electron integrals each index is transformed in turn:
\begin{equation}\label{eq:g1}
g^{(1)}_{pqrs}=g^x_{pqrs}+\sum_t\bigl(T^x_{tp}g_{tqrs}+T^x_{tq}g_{ptrs}+T^x_{tr}g_{pqts}+T^x_{ts}g_{pqrt}\bigr).
\end{equation}

For a connection with $A\neq0$, take two normalised orbitals with $S_{12}=x$, $|x|<1$. Gram--Schmidt orthonormalisation keeps $\varphi_1$ and removes its component from $\varphi_2$, which gives
\begin{equation}\label{eq:gs}
T=\begin{pmatrix}1&-x/\sqrt{1-x^2}\\0&1/\sqrt{1-x^2}\end{pmatrix},\qquad
A=\frac12\begin{pmatrix}0&-1\\1&0\end{pmatrix}.
\end{equation}

\subsection*{Problem 4: Contracting with the densities}

Differentiate \eqref{eq:energy} at fixed state coefficients, and collect all terms containing $T^x$ with the help of one matrix.

\emph{Predict first: there are two one-electron terms and four two-electron terms containing $T^x$. What common factor will remain?}

\paragraph{Solution.} For a real state $D_{pq}=D_{qp}$ and $d_{pqrs}=d_{rspq}=d_{qpsr}$, and the integrals share these symmetries. Renaming the summation indices then shows that the two one-electron terms contribute equally, as do the four terms of \eqref{eq:g1}. The latter carry the factor $\frac12$ from \eqref{eq:energy}, so both groups end with a factor 2. Define the \emph{generalised Fock matrix}
\begin{equation}\label{eq:F}
F_{pq}=\sum_rD_{pr}h_{qr}+\sum_{rst}d_{prst}\,g_{qrst}.
\end{equation}
The terms containing $T^x$ add up to $2\sum_{pq}F_{pq}T^x_{qp}$. Inserting \eqref{eq:tx} gives
\begin{equation}\label{eq:partial}
\begin{aligned}
\frac{\partial E}{\partial x}={}&\sum_{pq}D_{pq}h^x_{pq}+\tfrac12\sum_{pqrs}d_{pqrs}g^x_{pqrs}-\sum_{pq}F_{pq}S^x_{pq}+V^x\\
&+\sum_{pq}(F_{pq}-F_{qp})A_{qp}.
\end{aligned}
\end{equation}
The choice of connection enters through the last sum. In the two-orbital example \eqref{eq:gs}, this derivative exceeds the one for the symmetric connection by $F_{12}-F_{21}$.

\subsection*{Problem 5: Optimising the orbitals}

Let the state depend on an orbital rotation $T\to T\exp X$, with $X$ antisymmetric, and on independent parameters $c_k$ for its normalised configuration coefficients. Assume that the energy is stationary in all these parameters at each geometry, and that their stationary values are differentiable in $x$, with $X=0$ at $x=0$. Find the total derivative $dE/dx$.

\emph{Predict first: both $A$ and $X$ are antisymmetric. What does stationarity in $X$ do to the last sum of \eqref{eq:partial}?}

\paragraph{Solution.} At $x=0$ a small rotation changes the integrals as in Problem 4, with $X$ in place of $T^x$. To first order,
\begin{equation}
\delta E=2\sum_{pq}F_{pq}X_{qp}=2\sum_{q>p}(F_{pq}-F_{qp})X_{qp}.
\end{equation}
The elements with $q>p$ are independent, so orbital stationarity means $F_{pq}=F_{qp}$. The sum containing $A$ vanishes. The chain rule now gives
\begin{equation}
\frac{dE}{dx}=\frac{\partial E}{\partial x}
+\sum_{q>p}\frac{\partial E}{\partial X_{qp}}\frac{dX_{qp}}{dx}
+\sum_k\frac{\partial E}{\partial c_k}\frac{dc_k}{dx},
\end{equation}
and stationarity removes both sums. What remains is the molecular gradient,
\begin{equation}\label{eq:grad}
\boxed{\frac{dE}{dx}=\sum_{pq}D_{pq}h^x_{pq}+\tfrac12\sum_{pqrs}d_{pqrs}g^x_{pqrs}-\sum_{pq}F_{pq}S^x_{pq}+V^x}
\end{equation}
It contains neither $A$ nor any derivative of the optimised parameters. Under the stated premises it is the same for every connection.

\subsection*{Problem 6: Closed-shell Hartree--Fock theory}

Specialise \eqref{eq:grad} to one determinant with doubly occupied orbitals $i,j,k,l$ and empty orbitals $a$. Express the result through integrals over basis functions.

\emph{Predict first: which rows of $F$ vanish, and what does the symmetry of $F$ then require?}

\paragraph{Solution.} The non-zero density elements are $D_{ij}=2\delta_{ij}$ and $d_{ijkl}=4\delta_{ij}\delta_{kl}-2\delta_{il}\delta_{kj}$. Equation \eqref{eq:F} becomes
\begin{equation}
F_{iq}=2f_{qi},\qquad F_{aq}=0,\qquad
f_{pq}=h_{pq}+\sum_j(2g_{pqjj}-g_{pjjq}).
\end{equation}
The Fock matrix $f$ is symmetric, so the symmetry of $F$ reduces to the Hartree--Fock condition $f_{ai}=0$.

Since $C$ is frozen, it passes through the derivatives in \eqref{eq:grad} and can be absorbed into the densities. With bold letters for matrices over basis functions, define
\begin{equation}\label{eq:ao}
\begin{aligned}
P_{\mu\nu}&=2\sum_iC_{\mu i}C_{\nu i},\qquad
\Gamma_{\mu\nu\kappa\lambda}=P_{\mu\nu}P_{\kappa\lambda}-\tfrac12P_{\mu\lambda}P_{\kappa\nu},\\
f_{\mu\nu}&=h_{\mu\nu}+\sum_{\kappa\lambda}P_{\kappa\lambda}\bigl(g_{\mu\nu\kappa\lambda}-\tfrac12g_{\mu\lambda\kappa\nu}\bigr),\\
\mathbf W&=CFC^{\mathsf T}=\tfrac12\mathbf P\mathbf f\mathbf P .
\end{aligned}
\end{equation}
The last equality holds because $F$ consists of the occupied block $2f_{ij}$ and zeros. Summing over all repeated indices, the energy and gradient are
\begin{equation}\label{eq:ehf}
E=\sum P_{\mu\nu}h_{\mu\nu}+\tfrac12\sum\Gamma_{\mu\nu\kappa\lambda}\,g_{\mu\nu\kappa\lambda}+V,
\end{equation}
\begin{equation}\label{eq:ghf}
\frac{dE}{dx}=\underbrace{\sum P_{\mu\nu}h^x_{\mu\nu}}_{G_1}
+\underbrace{\tfrac12\sum\Gamma_{\mu\nu\kappa\lambda}\,g^x_{\mu\nu\kappa\lambda}}_{G_2}
+\underbrace{\Bigl(-\sum W_{\mu\nu}S^x_{\mu\nu}\Bigr)}_{G_S}+V^x .
\end{equation}

\subsection*{Problem 7: Isolating the Pulay term}

The Hellmann--Feynman part of the gradient comes from differentiating the Hamiltonian while the basis stays in place:
\begin{equation}\label{eq:op}
G_{\mathrm{op}}=\sum_{\mu\nu}P_{\mu\nu}\langle\chi_\mu|\partial\hat h/\partial x|\chi_\nu\rangle+V^x .
\end{equation}
Define the \emph{Pulay term} as $G_{\mathrm P}=dE/dx-G_{\mathrm{op}}$, so that it includes the overlap term $G_S$. Reduce it to one sum over occupied orbitals.

\emph{Predict first: if the derivative of every basis function is itself a combination of basis functions, does a Pulay term survive?}

\paragraph{Solution.} A rotation among the occupied orbitals leaves $\mathbf P$ and $\mathbf W$ unchanged, so choose $f_{ij}=\varepsilon_i\delta_{ij}$. Let $\hat f=\hat h+\sum_j(2\hat J_j-\hat K_j)$ be the Fock operator, with the Coulomb and exchange operators of the occupied orbitals.

The motion of the basis contributes $4\sum_i\langle\varphi_i^x|\hat h|\varphi_i\rangle$ to $G_1$: a factor 2 comes from the occupation and another from the two sides of the integral. The four orbitals in each two-electron integral give $G_2=4\sum_i\langle\varphi_i^x|\hat f-\hat h|\varphi_i\rangle$. Finally, $S^x_{ii}=2\langle\varphi_i^x|\varphi_i\rangle$ gives $G_S=-4\sum_i\varepsilon_i\langle\varphi_i^x|\varphi_i\rangle$. Adding the three,
\begin{equation}\label{eq:pulay}
G_{\mathrm P}=4\sum_i\langle\varphi_i^x|\hat f-\varepsilon_i|\varphi_i\rangle .
\end{equation}
The conditions $f_{ai}=0$ and $f_{ij}=\varepsilon_i\delta_{ij}$ make $(\hat f-\varepsilon_i)\varphi_i$ orthogonal to every basis function. The part of $\varphi_i^x$ inside the span of the basis therefore drops out. The Pulay term vanishes for a basis that does not move, and also for one whose derivatives lie in its own span.

\subsection*{Problem 8: A Hartree--Fock model of water}

Place an oxygen nucleus, $Z_{\mathrm O}=8$, at the origin and two protons at $R\,\mathbf n_\pm$, where $\mathbf n_\pm=(0,\pm\sin\frac\theta2,\cos\frac\theta2)$ and $0<\theta<\pi$. The bond length is held at an assumed $R=1.8$ bohr. Use five normalised Gaussians,
\begin{equation}
\chi_\mu=(2\alpha_\mu/\pi)^{3/4}\exp\bigl(-\alpha_\mu|\mathbf r-\mathbf B_\mu|^2\bigr).
\end{equation}
The core function $\chi_1$ sits at the origin and has the assumed exponent $\alpha_{\mathrm c}=17$ bohr$^{-2}$. The other four share the assumed exponent $\alpha_{\mathrm v}=0.6$ bohr$^{-2}$. The functions $\chi_2,\chi_3$ sit at $(\pm r_{\mathrm l},0,0)$, above and below the molecular plane, with an assumed $r_{\mathrm l}=0.2$ bohr. The functions $\chi_4,\chi_5$ sit at $r_{\mathrm b}\mathbf n_\pm$ and turn with the bonds, with an assumed $r_{\mathrm b}=0.7$ bohr.

Find all ingredients of \eqref{eq:ghf} for the ten electrons, taking $x$ as the change of $\theta$ from any chosen reference angle.

\emph{Predict first: how many empty orbitals are there, and which overlaps depend on $\theta$?}

\paragraph{Solution.} Five doubly occupied orbitals fill the whole basis. There is no empty orbital, so the Hartree--Fock condition is satisfied at every angle. From $C^{\mathsf T}\mathbf SC=1$ follows $CC^{\mathsf T}=\mathbf S^{-1}$, and hence
\begin{equation}\label{eq:pw}
\mathbf P=2\mathbf S^{-1},\qquad \mathbf W=2\mathbf S^{-1}\mathbf f\,\mathbf S^{-1}.
\end{equation}
This allows an independent derivation of $G_S$. Differentiating the inverse gives $d\mathbf P/d\theta=-\frac12\mathbf P\mathbf S^\theta\mathbf P$. A change of $\mathbf P$ alters \eqref{eq:ehf} by $\operatorname{tr}(\mathbf f\,\delta\mathbf P)$, so its contribution to the gradient is $-\operatorname{tr}(\mathbf W\mathbf S^\theta)$, as in \eqref{eq:ghf}.

For the integrals, associate with a pair $\mu\nu$ the quantities
\begin{equation}
\gamma=\alpha_\mu+\alpha_\nu,\quad
\xi=\frac{\alpha_\mu\alpha_\nu}{\gamma},\quad
\mathbf Q=\frac{\alpha_\mu\mathbf B_\mu+\alpha_\nu\mathbf B_\nu}{\gamma},\quad
B=|\mathbf B_\mu-\mathbf B_\nu|,
\end{equation}
and let primes mark those of the pair $\kappa\lambda$. By the Gaussian product theorem, $\chi_\mu\chi_\nu$ is $S_{\mu\nu}$ times a unit Gaussian charge of exponent $\gamma$ centred at $\mathbf Q$. By Gauss's law, the potential of this unit charge at distance $\rho$ is $u(\gamma,\rho)=\operatorname{erf}(\sqrt\gamma\,\rho)/\rho$, with $u(\gamma,0)=2\sqrt{\gamma/\pi}$. The interaction of two such charges involves their convolution, in which the inverse exponents add. Together with the kinetic term, obtained by applying the Laplacian to $\chi_\nu$, this gives
\begin{equation}\label{eq:ints}
\begin{aligned}
S_{\mu\nu}&=\bigl(2\sqrt{\alpha_\mu\alpha_\nu}/\gamma\bigr)^{3/2}e^{-\xi B^2},\\
h_{\mu\nu}&=S_{\mu\nu}\Bigl[\xi(3-2\xi B^2)-\sum_NZ_N\,u(\gamma,|\mathbf Q-\mathbf R_N|)\Bigr],\\
g_{\mu\nu\kappa\lambda}&=S_{\mu\nu}S_{\kappa\lambda}\,u\Bigl(\frac{\gamma\gamma'}{\gamma+\gamma'},|\mathbf Q-\mathbf Q'|\Bigr).
\end{aligned}
\end{equation}
Their derivatives follow by the chain rule through $\mathbf n_\pm(\theta)$.

Bending preserves the distances from the two bond centres to the other three centres. One independent overlap is left to vary:
\begin{equation}
S_{45}=e^{-\alpha_{\mathrm v}r_{\mathrm b}^2(1-\cos\theta)},\qquad
G_S=-2W_{45}S^\theta_{45}=2\alpha_{\mathrm v}r_{\mathrm b}^2\sin\theta\;S_{45}W_{45}.
\end{equation}
The nuclear repulsion and its derivative are
\begin{equation}
V=\frac{2Z_{\mathrm O}}{R}+\frac{1}{2R\sin(\theta/2)},\qquad
V^\theta=-\frac{\cos(\theta/2)}{4R\sin^2(\theta/2)} .
\end{equation}

\subsection*{Problem 9: The equilibrium angle}

Evaluate the gradient of the model at $75^\circ$, $95^\circ$ and $115^\circ$, locate a zero, and check the result against the energy.

\emph{Predict first: will the Hellmann--Feynman part vanish at the same angle as the full gradient?}

\paragraph{Solution.} At each angle, form the integrals \eqref{eq:ints}, obtain $\mathbf P$ from \eqref{eq:pw}, and build $\mathbf f$, $\Gamma$ and $\mathbf W$ from \eqref{eq:ao}. Equations \eqref{eq:ghf} and \eqref{eq:op} then give the following values, in hartree per radian.

\begin{center}
\begin{tabular}{rrrrrrr}
\hline
$\theta$ & $G_1$ & $G_2$ & $G_S$ & $V^\theta$ & $dE/d\theta$ & $G_{\mathrm{op}}$\\
\hline
$75^\circ$ & $-4.8012$ & $4.8859$ & $0.0816$ & $-0.2973$ & $-0.1311$ & $-0.1151$\\
$95^\circ$ & $1.8998$ & $-1.6602$ & $0.0628$ & $-0.1726$ & $0.1299$ & $0.0133$\\
$115^\circ$ & $6.9143$ & $-6.4112$ & $0.1022$ & $-0.1049$ & $0.5003$ & $0.0426$\\
$85.4^\circ$ & $-1.0859$ & $1.2355$ & $0.0726$ & $-0.2222$ & $0$ & $-0.0320$\\
\hline
\end{tabular}
\end{center}

The gradient is negative at $75^\circ$ and positive at $115^\circ$, so it has a zero between them. Quadratic interpolation of the first three rows, followed by secant steps, leads to the angle $\theta_{\mathrm e}$ in the last row.

A central difference of the energy \eqref{eq:ehf} at $115^\circ$, with a step of 0.0001 rad, gives $0.5003$ hartree per radian, in agreement with the third row. At $\theta_{\mathrm e}$ the energy is $-64.1896$ hartree. Its second difference, with a step of 0.01 rad, gives a positive curvature of $0.73$ hartree per square radian, so the zero is a minimum.

At this minimum $S_{45}=0.7632$ and $W_{45}=0.1623$ hartree. Omitting the overlap term would leave a slope of $-0.0726$ hartree per radian at an angle where the energy is stationary. The Hellmann--Feynman part does not vanish there either: its value of $-0.0320$ hartree per radian is cancelled by the Pulay term, $G_{\mathrm P}=0.0320$ hartree per radian. For the assumed basis and bond length, the Hartree--Fock equilibrium angle of the water model is
\begin{equation}
\theta_{\mathrm e}=85.4^\circ .
\end{equation}